# Why hydrogen's multipole induction series diverges at every distance: verification in Python

```python
# Result under test: for 1s hydrogen and a point charge q=1 at distance R,
# the multipole series -sum alpha_l/(2 R^(2l+2)) diverges at every R, while
# the second-order energy E2 with charge penetration is finite and is given
# by two one-dimensional integrals. The series is asymptotic to E2.
# Atomic units: r, R in bohr, energies in hartree (Eh).
# alpha_l: 2^l-pole polarizability; E1: first-order electron energy;
# a "partial wave" is the part of E2 from angular momentum l.
import numpy as np
import mpmath as mp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import gammaincc
from scipy.constants import physical_constants

mp.mp.dps = 30


def alpha(l):
    return mp.factorial(2*l + 2)*(l + 2)/(mp.mpf(2)**(2*l + 1)*l*(l + 1))


def multipole_term(l, R):
    return -alpha(l)/(2*mp.mpf(R)**(2*l + 2))


def first_order(R):
    R = mp.mpf(R)
    return -(1 - (1 + R)*mp.exp(-2*R))/R


def exact_second_order(R):
    """Quadrature of the solution separated in r+s and r-s."""
    R = mp.mpf(R)
    E1 = first_order(R)

    def outer(t):
        slope = (1 + E1)/(t + 2*R) + E1/2
        return mp.exp(-t)*t*(t + 2*R)*slope**2

    def inner(t):
        k = (t + 2 + E1/2*(t + 2)*(2*R - t)
             - 2*(R + 1)*mp.exp(t - 2*R))
        return mp.exp(-t)*k**2/(t*(2*R - t))

    pieces = int(mp.ceil(2*R/10))
    cuts = [2*R*j/pieces for j in range(pieces + 1)]
    Iu = mp.quad(outer, list(range(0, 101, 10)), method='gauss-legendre')
    Iv = mp.quad(inner, cuts, method='gauss-legendre')
    return -((1 - mp.exp(-2*R))*Iu + Iv)/(2*R)


def radial_atom(wall, h=0.005):
    """Lowest s state on a grid, with the wave function zero at the wall."""
    n = int(round(wall/h)) - 1
    r = h*np.arange(1, n + 1)
    e, vec = eigh_tridiagonal(1/h**2 - 1/r, np.full(n - 1, -0.5/h**2),
                              select='i', select_range=(0, 0))
    return r, h, e[0], vec[:, 0]/np.sqrt(h)


def response(atom, l, v):
    """Grid contributions to the second-order energy of v(r) P_l."""
    r, h, e0, u0 = atom
    if l == 0:
        v = v - h*np.sum(v*u0**2)
    band = np.full((3, r.size), -0.5/h**2)
    # the 1e-8 shift avoids the singular matrix at l=0
    band[1] = 1/h**2 + l*(l + 1)/(2*r**2) - 1/r - e0 + 1e-8
    w = solve_banded((1, 1), band, v*u0)
    return -h*v*u0*w/(2*l + 1)


def true_potential(r, l, R):
    low, high = np.minimum(r, R), np.maximum(r, R)
    return (low/high)**l/high


def outside_share(l, R):
    """Part of the integral for alpha_l that comes from r > R."""
    a, b = 1/l, (2*l + 3)/(2*(l + 1))
    return (a*gammaincc(2*l + 3, 2*R) + b*gammaincc(2*l + 4, 2*R))/(a + b)


free = radial_atom(40.0)
r, h, e0, u0 = free
R0 = 6

# Polarizabilities, their ratios and the share from r > R.
grid_alpha = []
for l in range(1, 9):
    part = response(free, l, (r/R0)**l/R0)
    grid_alpha.append(-2*part.sum()*R0**(2*l + 2))
    assert abs(grid_alpha[-1]/float(alpha(l)) - 1) < 5e-4
    share = part[r > R0 + h/2].sum()/part.sum()
    assert abs(share - outside_share(l, R0)) < 2e-3
for l in range(1, 8):
    ratio = l*(2*l + 3)*(l + 3)/(2*(l + 2))
    assert abs(grid_alpha[l]/grid_alpha[l - 1]/ratio - 1) < 1e-3
    assert ratio > l**2
assert outside_share(40, R0) > 0.999999

# Position and size of the smallest multipole term.
def smallest(R):
    return min(range(1, 2*R + 5), key=lambda l: abs(multipole_term(l, R)))


for R in range(4, 61):
    assert smallest(R) == R - 1
for R, tol in ((30, 0.10), (100, 0.03)):
    estimate = 2*mp.sqrt(mp.pi/R)*mp.exp(-2*R)
    assert abs(-multipole_term(R - 1, R)/estimate - 1) < tol

# Sum of true partial waves against the separated solution.
# Tolerance 5e-4 covers the squared grid step and the kink at r=R.
LMAX = 80
waves, sums = {}, {}
for R in (2, R0):
    waves[R] = [response(free, l, true_potential(r, l, R)).sum()
                for l in range(LMAX + 1)]
    tail = -R**3*np.exp(-2*R)/(LMAX + 1)**3
    sums[R] = sum(waves[R]) + tail
    assert abs(sums[R]/float(exact_second_order(R)) - 1) < 5e-4
    mean = -h*np.sum(true_potential(r, 0, R)*u0**2)
    assert abs(mean/float(first_order(R)) - 1) < 1e-4

# Large-l law of the true partial waves.
def law_ratio(l):
    return -waves[R0][l]*(l + 0.5)**4/(3*R0**3*np.exp(-2*R0))


assert abs(law_ratio(80) - 1) < 0.04
assert abs(law_ratio(80) - 1) < abs(law_ratio(40) - 1)

# Asymptotic character: remainder after l=2 over the l=3 term.
remainder = {}
for R, tol in ((30, 0.03), (60, 0.006)):
    rest = exact_second_order(R) - sum(multipole_term(l, R) for l in (1, 2))
    remainder[R] = float(rest/multipole_term(3, R))
    assert abs(remainder[R] - 1) < tol

# Counter-case: electron confined to r < a < R.
a = 4.0
boxed = radial_atom(a)
box_terms = np.array([response(boxed, l, (boxed[0]/R0)**l/R0).sum()
                      for l in range(1, 42)])
box_ratio = box_terms[1:]/box_terms[:-1]
limit = (a/R0)**2
assert np.all(box_ratio < limit) and box_ratio[-1] > 0.75*limit

# Worked example.
bohr = physical_constants['Bohr radius'][0]*1e10
hartree = physical_constants['Hartree energy in eV'][0]*1e3
E2 = exact_second_order(R0)
print(f"Charge q = 1 e, distance R = {R0} bohr = {R0*bohr:.4f} angstrom")
print("alpha_1..alpha_6 (a.u.):",
      ", ".join(mp.nstr(alpha(l), 8) for l in range(1, 7)))
print(f"First-order electron energy E1 = {float(first_order(R0)):.7f} Eh")
print(f"Exact second-order E2 = {float(E2)*1e6:.4f} microEh"
      f" = {float(E2)*hartree:.4f} meV")
print(f"Partial-wave sum on grid = {sums[R0]*1e6:.2f} microEh")
print(f"True l=0 partial wave = {waves[R0][0]*1e6:.4f} microEh")
print("l | multipole term, true wave on grid (microEh) | true/multipole | share r>R")
for l in (1, 2, 3, 4, 5, 6, 8, 12, 20):
    m, t = float(multipole_term(l, R0))*1e6, waves[R0][l]*1e6
    print(f"{l:2d} | {m:.4e}, {t:.4e} | {t/m:.3e} | {outside_share(l, R0):.4f}")
print("L | multipole sum through L (microEh) | sum minus E2 (microEh)")
for L in (1, 2, 3, 4, 5, 6, 8, 10, 12, 15):
    S = sum(multipole_term(l, R0) for l in range(1, L + 1))
    print(f"{L:2d} | {float(S)*1e6:.4f} | {float(S - E2)*1e6:.4f}")
print("R (bohr) | E2 (microEh) | l of smallest term | its size (microEh)"
      " | E2 minus sum through it (microEh) | same / exp(-2R) Eh | best L")
for R in (4, 6, 10, 15):
    e2, ls = exact_second_order(R), smallest(R)
    S = [mp.mpf(0)]
    for l in range(1, 2*R + 5):
        S.append(S[-1] + multipole_term(l, R))
    err = e2 - S[ls]
    scaled = float(err*mp.exp(2*R))
    assert abs(scaled) < 10
    best = min(range(1, len(S)), key=lambda L: abs(S[L] - e2))
    print(f"{R:2d} | {float(e2)*1e6:.7f} | {ls} |"
          f" {float(-multipole_term(ls, R))*1e6:.3e} |"
          f" {float(err)*1e6:.3e} | {scaled:.3f} | {best}")
print("Remainder after l=2 over l=3 term, R=30 and 60 bohr:",
      f"{remainder[30]:.5f}, {remainder[60]:.5f}")
print("True wave on grid over large-l law, l=40 and 80, R=6 bohr:",
      f"{law_ratio(40):.4f}, {law_ratio(80):.4f}")
print(f"Wall at a = {a:.0f} bohr, R = {R0} bohr: (a/R)^2 = {limit:.4f}")
print(f"Wall case: term ratio l=2/l=1 {box_ratio[0]:.4f},"
      f" l=41/l=40 {box_ratio[-1]:.4f}")
print("Wall case: sum on grid through l=10, 20, 41 (microEh):",
      ", ".join(f"{box_terms[:L].sum()*1e6:.5f}" for L in (10, 20, 41)))
print("done: every assertion held")
```

Running it gives:

```
Charge q = 1 e, distance R = 6 bohr = 3.1751 angstrom
alpha_1..alpha_6 (a.u.): 4.5, 15.0, 131.25, 2126.25, 54573.75, 2027025.0
First-order electron energy E1 = -0.1666595 Eh
Exact second-order E2 = -1928.9560 microEh = -52.4896 meV
Partial-wave sum on grid = -1928.99 microEh
True l=0 partial wave = -0.3297 microEh
l | multipole term, true wave on grid (microEh) | true/multipole | share r>R
 1 | -1.7361e+03, -1.7241e+03 | 9.931e-01 | 0.0147
 2 | -1.6075e+02, -1.5217e+02 | 9.466e-01 | 0.0764
 3 | -3.9071e+01, -3.1717e+01 | 8.118e-01 | 0.2224
 4 | -1.7582e+01, -1.0365e+01 | 5.895e-01 | 0.4404
 5 | -1.2535e+01, -4.4015e+00 | 3.511e-01 | 0.6651
 6 | -1.2933e+01, -2.2021e+00 | 1.703e-01 | 0.8347
 8 | -3.3400e+01, -7.4301e-01 | 2.225e-02 | 0.9770
12 | -3.1616e+03, -1.5963e-01 | 5.049e-05 | 0.9999
20 | -3.4773e+10, -2.2315e-02 | 6.417e-13 | 1.0000
L | multipole sum through L (microEh) | sum minus E2 (microEh)
 1 | -1736.1111 | 192.8449
 2 | -1896.8621 | 32.0939
 3 | -1935.9336 | -6.9776
 4 | -1953.5157 | -24.5597
 5 | -1966.0511 | -37.0951
 6 | -1978.9845 | -50.0285
 8 | -2030.5720 | -101.6160
10 | -2330.2440 | -401.2880
12 | -6260.5108 | -4331.5548
15 | -651909.4626 | -649980.5066
R (bohr) | E2 (microEh) | l of smallest term | its size (microEh) | E2 minus sum through it (microEh) | same / exp(-2R) Eh | best L
 4 | -9774.2033205 | 3 | 1.001e+03 | 1.847e+03 | 5.507 | 2
 6 | -1928.9560203 | 5 | 1.254e+01 | 3.710e+01 | 6.037 | 3
10 | -233.2976812 | 9 | 2.836e-03 | 1.366e-02 | 6.628 | 6
15 | -45.1305864 | 14 | 9.816e-08 | 6.671e-07 | 7.129 | 10
Remainder after l=2 over l=3 term, R=30 and 60 bohr: 1.01854, 1.00453
True wave on grid over large-l law, l=40 and 80, R=6 bohr: 0.9974, 1.0003
Wall at a = 4 bohr, R = 6 bohr: (a/R)^2 = 0.4444
Wall case: term ratio l=2/l=1 0.0423, l=41/l=40 0.3851
Wall case: sum on grid through l=10, 20, 41 (microEh): -960.08398, -960.08399, -960.08399
done: every assertion held
```
